# Why Donor Chemical Shifts Are Smaller in Germanium Than in Silicon: test program

```python
# Result under test: a short-range core difference between two donor species
# shifts the symmetric donor ground state, to first order in a weak narrow
# core and with no strong core common to both, by  -N * W * |F(0)|^2,  where
#   N        number of equivalent conduction valleys
#   W        core depth times core volume (equal for all valley pairs)
#   |F(0)|^2 = 1/(pi at^2 al) = 1/(pi a_eff^3), central envelope density
#   at, al   transverse and longitudinal radii of the envelope
# Equal W then gives a smaller shift in Ge, whose donor orbit is larger.
# Internal units are atomic units; printed values are in eV and angstrom.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import minimize_scalar, brentq
from scipy.special import roots_laguerre, eval_genlaguerre, eval_legendre, gammaln

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
mp.mp.dps = 25


def trial_energy(at, al, mt, ml, eps):
    s = np.sqrt(1 - (al / at) ** 2)
    return (1 / (3 * mt * at**2) + 1 / (6 * ml * al**2)
            - np.arcsin(s) / (eps * at * s))


def optimize_trial(mt, ml, eps):
    def parts(beta):
        s = np.sqrt(1 - beta**2)
        return 1 / (3 * mt) + 1 / (6 * ml * beta**2), np.arcsin(s) / (eps * s)

    def best_energy(beta):
        kin, cou = parts(beta)
        return -cou**2 / (4 * kin) * eps**2 / mt
    beta = minimize_scalar(best_energy, bounds=(0.1, 0.98), method="bounded",
                           options={"xatol": 1e-10}).x
    kin, cou = parts(beta)
    at = 2 * kin / cou
    return at, beta * at


def quadrature_energy(at, al, mt, ml, eps):
    """Energy expectation integrated in ordinary spherical coordinates."""
    x, wx = np.polynomial.legendre.leggauss(300)
    mu, wm = np.polynomial.legendre.leggauss(120)
    rmax = 25 * at
    r = (0.5 * rmax * (x + 1))[:, None]
    weight = 0.5 * rmax * wx[:, None] * wm[None, :] * r**2
    q = np.sqrt((1 - mu**2) / at**2 + mu**2 / al**2)[None, :]
    dens = np.exp(-2 * r * q)
    grad_t2 = (1 - mu**2)[None, :] / (at**4 * q**2) * dens
    grad_l2 = (mu**2)[None, :] / (al**4 * q**2) * dens
    local = grad_t2 / (2 * mt) + grad_l2 / (2 * ml) - dens / (eps * r)
    return np.sum(weight * local) / np.sum(weight * dens)


def basis_solution(mt, ml, eps, nmax, lmax, kappa=1.5):
    """Anisotropic donor in a Laguerre-Legendre basis: energy, |F(0)|^2."""
    gamma = mt / ml
    x, wx = roots_laguerre(nmax + lmax + 6)
    mu, wm = np.polynomial.legendre.leggauss(140)
    angular_pot = 1 / np.sqrt(1 - (1 - gamma) * mu**2)
    funcs, derivs, ells, at_zero = [], [], [], []
    for l in range(0, lmax + 1, 2):
        for n in range(nmax):
            norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 3)))
            lag = eval_genlaguerre(n, 2 * l + 2, x)
            low = eval_genlaguerre(n - 1, 2 * l + 3, x) if n > 0 else 0 * x
            funcs.append(norm * x**l * lag)
            derivs.append(norm * (l * x**(l - 1.0) * lag
                                  - x**l * (0.5 * lag + low)))
            ells.append(l)
            at_zero.append(norm * (n + 1) * (n + 2) / 2 if l == 0 else 0.0)
    f, d, ells = np.array(funcs), np.array(derivs), np.array(ells)
    leg = np.array([np.sqrt(l + 0.5) * eval_legendre(l, mu)
                    for l in range(0, lmax + 1, 2)])
    ang = (leg * (wm * angular_pot)) @ leg.T
    same = ells[:, None] == ells[None, :]
    kinetic = (d * (wx * x**2)) @ d.T
    kinetic += (ells * (ells + 1))[:, None] * ((f * wx) @ f.T)
    ham = 0.5 * (2 * kappa) ** 2 * np.where(same, kinetic, 0.0)
    ham -= 2 * kappa * ang[np.ix_(ells // 2, ells // 2)] * ((f * (wx * x)) @ f.T)
    values, vectors = np.linalg.eigh(0.5 * (ham + ham.T))
    dens = (vectors[:, 0] @ np.array(at_zero)) ** 2 * (2 * kappa) ** 3 / (4 * np.pi)
    return values[0] * mt / eps**2, dens * (mt / eps) ** 3 / np.sqrt(gamma)


def well_shift(mass, eps, depth, radius):
    """Full downward shift of the isotropic donor level by a spherical well."""
    e0 = -mass / (2 * eps**2)

    def wronskian(energy):
        ki = mp.sqrt(mp.mpc(-2 * mass * (energy + depth)))
        ko = mp.sqrt(mp.mpf(-2 * mass * energy))
        ai, ao = 1 - mass / (eps * ki), 1 - mass / (eps * ko)
        m0 = mp.hyp1f1(ai, 2, 2 * ki * radius)
        m1 = mp.hyp1f1(ai + 1, 3, 2 * ki * radius)
        u0 = mp.hyperu(ao, 2, 2 * ko * radius)
        u1 = mp.hyperu(ao + 1, 3, 2 * ko * radius)
        inner_slope = -ki * m0 + ki * ai * m1
        outer_slope = -ko * u0 - 2 * ko * ao * u1
        value = mp.exp(-ki * radius) * (inner_slope * u0 - outer_slope * m0)
        return float(mp.re(value))
    root = brentq(wronskian, e0 - depth, e0 * (1 + 1e-7), xtol=1e-16, rtol=1e-14)
    return e0 - root


def core_probability(radius, a):
    x = radius / a
    return 1 - np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)


def valley_levels(axes, at, al, depth, radius):
    """Diagonalize the core potential between oriented valley envelopes.

    The plane-wave phases of the valleys are left out; in a core of finite
    radius they lower the symmetric shift further.
    """
    g, wg = np.polynomial.legendre.leggauss(14)
    phi = 2 * np.pi * (np.arange(28) + 0.5) / 28
    r, mu, ph = np.meshgrid(0.5 * radius * (g + 1), g, phi, indexing="ij")
    weight = (0.5 * radius * wg[:, None, None] * wg[None, :, None]
              * r**2 * 2 * np.pi / 28).ravel()
    sn = np.sqrt(1 - mu**2)
    pts = np.stack([r * sn * np.cos(ph), r * sn * np.sin(ph), r * mu], -1)
    pts = pts.reshape(-1, 3)
    env = []
    for axis in axes:
        z = pts @ (np.array(axis) / np.linalg.norm(axis))
        rho2 = np.maximum(np.sum(pts**2, axis=1) - z**2, 0)
        env.append(np.exp(-np.sqrt(rho2 / at**2 + z**2 / al**2))
                   / np.sqrt(np.pi * at**2 * al))
    env = np.array(env)
    return np.linalg.eigvalsh(-depth * (env * weight) @ env.T)


# The isotropic limit of the basis code must be the scaled hydrogen atom.
e_iso, d_iso = basis_solution(1.0, 1.0, 1.0, 20, 4)
assert abs(e_iso + 0.5) < 1e-8 and abs(d_iso * np.pi - 1) < 1e-5

core_depth_ev, core_radius_ang = 1.0, 1.2
depth, rc = core_depth_ev / HARTREE, core_radius_ang / BOHR
volume = 4 * np.pi * rc**3 / 3

# Inverse-cube law against full solutions, changing the mass or the screening.
radii = np.array([20.0, 30.0, 45.0, 60.0]) / BOHR
weak = 0.1 / HARTREE
slopes = []
for vary in ("mass", "screening"):
    shifts = []
    for a in radii:
        eps_a = 12.0 if vary == "mass" else 0.2 * a
        full = well_shift(eps_a / a, eps_a, weak, rc)
        assert abs(full / (weak * core_probability(rc, a)) - 1) < 0.015
        shifts.append(full)
    slopes.append(np.polyfit(np.log(radii), np.log(shifts), 1)[0])
    # A finite core radius makes the exponent slightly weaker than -3.
    assert abs(slopes[-1] + 3) < 0.1

# Rough typical low-temperature parameters; rough measured P-As-Sb spreads.
hosts = {
    "Si": dict(mt=0.19, ml=0.92, eps=11.4, spread=0.011,
               axes=[(1, 0, 0), (-1, 0, 0), (0, 1, 0),
                     (0, -1, 0), (0, 0, 1), (0, 0, -1)]),
    "Ge": dict(mt=0.082, ml=1.6, eps=15.4, spread=0.004,
               axes=[(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]),
}
print(f"Chosen core depth difference: {core_depth_ev:.2f} eV")
print(f"Chosen core radius: {core_radius_ang:.2f} angstrom")
print(f"Fitted radius exponent, mass varied: {slopes[0]:.3f}")
print(f"Fitted radius exponent, screening varied: {slopes[1]:.3f}")

res = {}
for name, h in hosts.items():
    mt, ml, eps, nval = h["mt"], h["ml"], h["eps"], len(h["axes"])
    at, al = optimize_trial(mt, ml, eps)
    e_trial = trial_energy(at, al, mt, ml, eps)
    assert abs(quadrature_energy(at, al, mt, ml, eps) / e_trial - 1) < 1e-5
    for fa, fl in ((1.02, 1), (0.98, 1), (1, 1.02), (1, 0.98)):
        assert trial_energy(fa * at, fl * al, mt, ml, eps) > e_trial
    e_small, d_small = basis_solution(mt, ml, eps, 14, 8)
    e_big, d_big = basis_solution(mt, ml, eps, 20, 12)
    assert e_big <= e_trial
    assert abs(e_small / e_big - 1) < 5e-3 and abs(d_small / d_big - 1) < 0.03
    aeff = (at**2 * al) ** (1 / 3)
    dens = 1 / (np.pi * at**2 * al)
    shift = nval * depth * volume * dens
    # Narrow core: one shifted level, N times the single-valley value.
    narrow = valley_levels(h["axes"], at, al, depth, 0.1 * rc)
    assert abs(-narrow[0] / (shift * 1e-3) - 1) < 0.02
    assert np.max(np.abs(narrow[1:])) < 0.01 * abs(narrow[0])
    finite = -valley_levels(h["axes"], at, al, depth, rc)[0]
    # Orbit contraction, for an isotropic donor with the same a_eff and eps.
    first = nval * depth * core_probability(rc, aeff)
    full = well_shift(eps / aeff, eps, nval * depth, rc)
    assert full > first
    implied = h["spread"] / HARTREE / (nval * volume * dens)
    res[name] = dict(aeff=aeff, dens=dens, big=d_big, shift=shift, n=nval,
                     finite=finite, full=full, implied=implied,
                     frac=shift / -e_trial)
    print(f"{name} rough mt, ml (electron masses), eps: {mt}, {ml}, {eps}")
    print(f"{name} number of valleys: {nval}")
    print(f"{name} radii at, al: {at*BOHR:.2f}, {al*BOHR:.2f} angstrom")
    print(f"{name} a_eff: {aeff*BOHR:.2f} angstrom = {aeff*BOHR/10:.3f} nm")
    print(f"{name} trial binding energy: {-e_trial*HARTREE:.5f} eV")
    print(f"{name} large-basis binding energy: {-e_big*HARTREE:.5f} eV")
    print(f"{name} basis shift of energy: {abs(e_big-e_small)*HARTREE:.1e} eV")
    print(f"{name} trial central density: {dens/BOHR**3:.3e} angstrom^-3")
    print(f"{name} large-basis/trial central density: {d_big/dens:.3f}")
    print(f"{name} basis shift of density: {100*abs(d_small/d_big-1):.3f} percent")
    print(f"{name} first-order downward shift: {shift*HARTREE:.3e} eV")
    print(f"{name} shift/binding energy: {100*shift/-e_trial:.2f} percent")
    print(f"{name} finite-core/point-core shift: {finite/shift:.3f}")
    print(f"{name} full/first-order shift, isotropic: {full/first:.3f}")
    print(f"{name} rough measured P-As-Sb spread: {h['spread']:.3f} eV")
    print(f"{name} core depth implied by first order: {implied*HARTREE:.1f} eV")
    spacing_cm = 10 * aeff * BOHR * 1e-8
    print(f"{name} density for spacing 10 a_eff: {spacing_cm**-3:.1e} cm^-3")

si, ge = res["Si"], res["Ge"]
ratio = si["shift"] / ge["shift"]
assert ratio > 1 and si["finite"] > ge["finite"] and si["full"] > ge["full"]
assert si["big"] > ge["big"] and si["frac"] > ge["frac"]
big_ratio = si["n"] * si["big"] / (ge["n"] * ge["big"])
measured_ratio = hosts["Si"]["spread"] / hosts["Ge"]["spread"]
print(f"Radius ratio Ge/Si: {ge['aeff']/si['aeff']:.3f}")
print(f"Central density ratio Si/Ge: {si['dens']/ge['dens']:.2f}")
print(f"Valley-number ratio Si/Ge: {si['n']/ge['n']:.2f}")
print(f"First-order shift ratio Si/Ge: {ratio:.2f}")
print(f"Shift ratio with large-basis densities: {big_ratio:.2f}")
print(f"Shift ratio with finite core: {si['finite']/ge['finite']:.2f}")
print(f"Shift ratio with orbit contraction: {si['full']/ge['full']:.2f}")
print(f"Rough measured spread ratio Si/Ge: {measured_ratio:.1f}")
print(f"Core-strength ratio Ge/Si implied by first order: {ge['implied']/si['implied']:.1f}")
print(f"Thermal energy at 10 K: {sc.k*10/sc.e:.2e} eV")
print("finished without a failed check")
```

Running it gives:

```
Chosen core depth difference: 1.00 eV
Chosen core radius: 1.20 angstrom
Fitted radius exponent, mass varied: -2.950
Fitted radius exponent, screening varied: -2.946
Si rough mt, ml (electron masses), eps: 0.19, 0.92, 11.4
Si number of valleys: 6
Si radii at, al: 23.73, 13.61 angstrom
Si a_eff: 19.72 angstrom = 1.972 nm
Si trial binding energy: 0.03119 eV
Si large-basis binding energy: 0.03123 eV
Si basis shift of energy: 3.5e-06 eV
Si trial central density: 4.152e-05 angstrom^-3
Si large-basis/trial central density: 0.986
Si basis shift of density: 0.070 percent
Si first-order downward shift: 1.803e-03 eV
Si shift/binding energy: 5.78 percent
Si finite-core/point-core shift: 0.908
Si full/first-order shift, isotropic: 1.560
Si rough measured P-As-Sb spread: 0.011 eV
Si core depth implied by first order: 6.1 eV
Si density for spacing 10 a_eff: 1.3e+17 cm^-3
Ge rough mt, ml (electron masses), eps: 0.082, 1.6, 15.4
Ge number of valleys: 4
Ge radii at, al: 61.74, 21.85 angstrom
Ge a_eff: 43.67 angstrom = 4.367 nm
Ge trial binding energy: 0.00979 eV
Ge large-basis binding energy: 0.00984 eV
Ge basis shift of energy: 8.5e-06 eV
Ge trial central density: 3.822e-06 angstrom^-3
Ge large-basis/trial central density: 0.955
Ge basis shift of density: 0.307 percent
Ge first-order downward shift: 1.107e-04 eV
Ge shift/binding energy: 1.13 percent
Ge finite-core/point-core shift: 0.951
Ge full/first-order shift, isotropic: 1.154
Ge rough measured P-As-Sb spread: 0.004 eV
Ge core depth implied by first order: 36.1 eV
Ge density for spacing 10 a_eff: 1.2e+16 cm^-3
Radius ratio Ge/Si: 2.215
Central density ratio Si/Ge: 10.87
Valley-number ratio Si/Ge: 1.50
First-order shift ratio Si/Ge: 16.30
Shift ratio with large-basis densities: 16.83
Shift ratio with finite core: 15.57
Shift ratio with orbit contraction: 20.97
Rough measured spread ratio Si/Ge: 2.8
Core-strength ratio Ge/Si implied by first order: 5.9
Thermal energy at 10 K: 8.62e-04 eV
finished without a failed check
```
